# Weak localisation in two dimensions from the coherent return probability: a numerical check

```python
"""
Weak localisation in a spin-degenerate two-dimensional conductor.
Result under test:
    delta_sigma = -(e^2 / (2 pi^2 hbar)) * [ln(tau_phi/tau) + O(1)]
tau     : elastic scattering time       tau_phi : phase-coherence time
D       : diffusion constant v^2 tau/2  l       : mean free path v tau
Origin: interference of each closed scattering path with its reverse,
weighted by the classical return density 1/(4 pi D t).
Green-function tests use units hbar = m = e = k_F = 1 (so v = 1, tau = l).
Random-flight tests use units tau = v = 1 (so l = 1, D = 1/2).
Lattice tests use units hbar = hopping = lattice constant = 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import exp1

rng = np.random.default_rng(12345)

# ---------- 1. Wave test: is scattering k -> -k doubled? ----------
SIDE = 20
SITES = SIDE * SIDE
site_x, site_y = np.divmod(np.arange(SITES), SIDE)
right = ((site_x + 1) % SIDE) * SIDE + site_y
up = site_x * SIDE + (site_y + 1) % SIDE
shell = [(sx * a, sy * b) for a, b in ((3, 5), (5, 3))
         for sx in (1, -1) for sy in (1, -1)]
waves = np.array([np.exp(2j * np.pi * (a * site_x + b * site_y) / SIDE)
                  for a, b in shell]) / SIDE
opposite = np.array([[p[0] == -q[0] and p[1] == -q[1] for q in shell]
                     for p in shell])
other = ~opposite & ~np.eye(len(shell), dtype=bool)


def backscatter_ratio(max_phase, samples=30, disorder=4.0):
    """Mean population of -k over that of other states of equal energy."""
    total = np.zeros((len(shell), len(shell)))
    index = np.arange(SITES)
    for _ in range(samples):
        ham = np.zeros((SITES, SITES), dtype=complex if max_phase else float)
        for neighbour in (right, up):
            hop = -np.ones(SITES)
            if max_phase:
                hop = hop * np.exp(1j * rng.uniform(-max_phase, max_phase,
                                                    SITES))
            ham[index, neighbour] += hop
            ham[neighbour, index] += np.conj(hop)
        ham[index, index] = disorder * (rng.random(SITES) - 0.5)
        energy, states = np.linalg.eigh(ham)
        overlap = waves.conj() @ states
        for time in range(15, 45, 3):
            amplitude = (overlap * np.exp(-1j * energy * time)) \
                @ overlap.conj().T
            total += np.abs(amplitude) ** 2
    return total[opposite].mean() / total[other].mean()


ratio_reversible = backscatter_ratio(0.0)
ratio_broken = backscatter_ratio(1.0)
assert abs(ratio_reversible - 2) < 0.25   # speckle noise of a few per cent
assert abs(ratio_broken - 1) < 0.15

# ---------- 2. Green functions by momentum quadrature ----------
KFL = 100.0
TAU = KFL
FERMI = 0.5
NU = 1 / (2 * np.pi)                      # density of states per spin
WIDTH = 1 / (2 * TAU)
node, weight = np.polynomial.legendre.leggauss(200)
low, high = -np.arctan(FERMI / WIDTH), np.pi / 2
theta = 0.5 * (high - low) * node + 0.5 * (high + low)
eps = (FERMI + WIDTH * np.tan(theta))[:, None]
measure = (NU * WIDTH / np.cos(theta) ** 2 * weight
           * 0.5 * (high - low))[:, None]
ANGLES = 48
cos_angle = np.cos(2 * np.pi * (np.arange(ANGLES) + 0.5) / ANGLES)[None, :]
measure = measure / ANGLES * np.ones_like(cos_angle)
k_abs = np.sqrt(2 * eps)
green_sq = 1 / ((FERMI - eps) ** 2 + WIDTH ** 2)


def partner_energy(q):
    """Energy of the state with momentum q - k."""
    return eps - k_abs * q * cos_angle + q * q / 2


def pair_integral(q, dephasing_rate):
    """Integral over k of G_retarded(k) * G_advanced(q-k)."""
    a = WIDTH + dephasing_rate / 2
    product = 1 / ((FERMI - eps + 1j * a)
                   * (FERMI - partner_energy(q) - 1j * a))
    return np.sum(measure * product).real


# Drude value from the full Kubo formula (two spins)
drude_numeric = 2 / np.pi * np.sum(measure * eps * (WIDTH * green_sq) ** 2)
assert abs(drude_numeric / (2 * NU * TAU / 2) - 1) < 0.01

# Disorder strength fixed by particle conservation, against the Born value
gamma = 1 / pair_integral(0.0, 0.0)
assert abs(gamma * 2 * np.pi * NU * TAU - 1) < 0.01

# One step of the pair against its closed form
step_error = 0.0
for ql in (0.3, 1.0, 3.0):
    for loss in (0.0, 0.1):
        numeric = gamma * pair_integral(ql / KFL, loss / TAU)
        closed = 1 / np.sqrt((1 + loss) ** 2 + ql ** 2)
        step_error = max(step_error, abs(numeric / closed - 1))
assert step_error < 0.015                 # corrections of order 1/(k_F l)

# Diffusion pole at small q
pole = 1 - gamma * pair_integral(0.05 / KFL, 1e-3 / TAU)
assert abs(pole / (0.05 ** 2 / 2 + 1e-3) - 1) < 0.02

# Conductivity correction, integrated over k and q without small-q forms
QL_MIN, QL_MAX = 2e-4, 3.0
q_node, q_weight = np.polynomial.legendre.leggauss(80)
log_span = np.log(QL_MAX / QL_MIN)
q_grid = QL_MIN / KFL * np.exp(0.5 * log_span * (q_node + 1))
q_measure = q_grid ** 2 / (2 * np.pi) * q_weight * 0.5 * log_span


def corrections(tau_phi_over_tau):
    """Plain interference term and term with one extra impurity line."""
    plain = dressed = 0.0
    for q, wq in zip(q_grid, q_measure):
        step = gamma * pair_integral(q, 1 / (tau_phi_over_tau * TAU))
        ladder = gamma * step / (1 - step)
        shifted = FERMI - partner_energy(q)
        velocities = (k_abs * q * cos_angle - 2 * eps) / 2
        legs = np.sum(measure * velocities * green_sq
                      / (shifted ** 2 + WIDTH ** 2))
        vertex = np.sum(measure * k_abs * cos_angle * green_sq
                        / (shifted + 1j * WIDTH))
        plain += wq * legs * ladder / np.pi
        dressed += wq * gamma * (vertex ** 2).real * ladder / np.pi
    return plain, dressed


plain_short, dressed_short = corrections(1e3)
plain_long, dressed_long = corrections(1e4)
UNIT = 1 / (2 * np.pi ** 2)               # e^2/(2 pi^2 hbar) in these units
slope = (plain_long - plain_short) / np.log(10) / UNIT
dressed_slope = (dressed_long - dressed_short) / np.log(10) / UNIT
assert abs(slope + 1) < 0.02
assert abs(dressed_slope) < 0.02
u_max = np.sqrt(1 + QL_MAX ** 2)          # finite upper limit of q
dressed_expected = np.log(2 * u_max / (1 + u_max))
assert abs(dressed_long / UNIT / dressed_expected - 1) < 0.05
full_dressed = quad(lambda u: 1 / (u * (u + 1)), 1, np.inf)[0]
assert abs(full_dressed - np.log(2)) < 1e-8


# ---------- 3. Return density of isotropic random flights ----------
def return_ratios(duration, radius, walkers=400000):
    """Simulated return densities, all and multiple, over 1/(4 pi D t)."""
    x, y = np.zeros(walkers), np.zeros(walkers)
    left = np.full(walkers, float(duration))
    collisions = np.zeros(walkers, dtype=int)
    while np.any(left > 0):
        flight = rng.exponential(size=walkers)
        collisions += flight < left
        flight = np.minimum(flight, left)
        angle = rng.uniform(0, 2 * np.pi, walkers)
        x += flight * np.cos(angle)
        y += flight * np.sin(angle)
        left -= flight
    inside = x * x + y * y < radius ** 2
    scale = 2 * np.pi * duration / (np.pi * radius ** 2)
    return (inside.mean() * scale,
            (inside & (collisions >= 2)).mean() * scale)


all_2, multiple_2 = return_ratios(2, 0.4)
all_20, multiple_20 = return_ratios(20, 1.0)
# tolerance: counting noise 1-2 % and finite radius about 1 %
assert abs(all_2 - 1) < 0.06 and abs(all_20 - 1) < 0.06
assert abs(multiple_2 / (1 - np.exp(-2)) - 1) < 0.06
assert abs(multiple_20 - 1) < 0.06

# ---------- 4. Time integral and momentum integral of the loops ----------
for ratio in (10.0, 200.0):
    loss = 1 / ratio

    def time_integrand(s):
        t = np.exp(s)
        return -np.expm1(-t) * np.exp(-loss * t)

    def momentum_integrand(s):
        q2 = np.exp(2 * s)
        u = np.sqrt((1 + loss) ** 2 + q2)
        return q2 / (u * u * (u - 1))

    by_time = quad(time_integrand, -20, 12, limit=400)[0]
    by_momentum = quad(momentum_integrand, -15, 15, limit=400)[0]
    assert abs(by_time - np.log1p(ratio)) < 1e-5
    assert abs(by_momentum - np.log1p(ratio)) < 1e-5
    sharp = quad(lambda s: np.exp(-loss * np.exp(s)), 0, 12, limit=400)[0]
    assert abs(sharp - exp1(loss)) < 1e-6
    assert abs(sharp - np.log(ratio) + np.euler_gamma) < 1.1 * loss

# ---------- 5. Worked example: thin ZnO channel, rough round inputs ----------
density = 5e16                            # m^-2
mobility = 0.1                            # m^2/(V s)
mass = 0.30 * sc.m_e
thickness = 5e-9                          # m
temp_cold, temp_warm = 1.0, 4.0           # K
tau_phi = 30e-12                          # s, at temp_cold
rashba = 1e-4 * sc.e * 1e-9               # J m, rough

tau = mobility * mass / sc.e
k_fermi = np.sqrt(2 * np.pi * density)
v_fermi = sc.hbar * k_fermi / mass
path = v_fermi * tau
diffusion = v_fermi ** 2 * tau / 2
e_fermi = sc.hbar ** 2 * k_fermi ** 2 / (2 * mass)
sigma0 = density * sc.e * mobility
unit = sc.e ** 2 / (2 * np.pi ** 2 * sc.hbar)
log_cold = np.log(tau_phi / tau)
tau_phi_warm = tau_phi * temp_cold / temp_warm
log_warm = np.log(tau_phi_warm / tau)
shift_cold, shift_warm = -unit * log_cold, -unit * log_warm
sheet0 = 1 / sigma0
sheet_change = 1 / (sigma0 + shift_cold) - sheet0
coherence = np.sqrt(diffusion * tau_phi)

thermal_time = sc.hbar / (sc.k * temp_cold)
interaction = unit * np.log(thermal_time / tau)
spin_frequency = 2 * rashba * k_fermi / sc.hbar
spin_time = 2 / (spin_frequency ** 2 * tau)
field = sc.hbar / (4 * sc.e * diffusion * tau_phi)
subband = 3 * (np.pi * sc.hbar / thickness) ** 2 / (2 * mass)
assert k_fermi * path > 10 and tau_phi > 10 * tau
assert spin_time > tau_phi and subband > e_fermi


def show(label, value, unit_name="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


print("TESTS")
show("population ratio at -k, time reversal kept", ratio_reversible, "", 3)
show("population ratio at -k, time reversal broken", ratio_broken, "", 3)
show("k_F l in Green-function tests", KFL)
show("largest relative error of pair step", step_error, "", 2)
show("log slope / (e^2/2pi^2hbar), plain term", slope)
show("log slope / (e^2/2pi^2hbar), dressed term", dressed_slope, "", 2)
show("dressed term, ql<3, numeric", dressed_long / UNIT)
show("dressed term, ql<3, formula", dressed_expected)
show("dressed term, all q", full_dressed)
show("return density x 4piDt, t=2 tau, all", all_2, "", 3)
show("same, two or more collisions", multiple_2, "", 3)
show("formula 1-exp(-2)", 1 - np.exp(-2), "", 3)
show("return density x 4piDt, t=20 tau, all", all_20, "", 3)
print("EXAMPLE: INPUTS")
show("density", density / 1e4, "cm^-2")
show("mobility", mobility * 1e4, "cm2/Vs")
show("effective mass", mass / sc.m_e, "m_e")
show("channel thickness", thickness * 1e9, "nm")
show("tau_phi at 1 K", tau_phi * 1e12, "ps")
show("Rashba coefficient (rough)", rashba / sc.e * 1e12, "meV nm")
print("EXAMPLE: RESULTS")
show("elastic time tau", tau * 1e12, "ps")
show("Fermi wave number", k_fermi * 1e-9, "nm^-1")
show("Fermi velocity", v_fermi, "m/s")
show("Fermi energy", e_fermi / sc.e * 1e3, "meV")
show("mean free path", path * 1e9, "nm")
show("k_F l", k_fermi * path)
show("diffusion constant", diffusion * 1e4, "cm2/s")
show("coherence length", coherence * 1e9, "nm")
show("Drude sheet conductivity", sigma0 * 1e6, "uS")
show("Drude sheet resistance", sheet0, "ohm/sq")
show("e^2/(2 pi^2 hbar)", unit * 1e6, "uS")
show("tau_phi/tau at 1 K", tau_phi / tau)
show("ln(tau_phi/tau) at 1 K", log_cold)
show("ln(1+tau_phi/tau) at 1 K", np.log1p(tau_phi / tau))
show("E1(tau/tau_phi) at 1 K", exp1(tau / tau_phi))
show("correction at 1 K", shift_cold * 1e6, "uS")
show("correction / Drude at 1 K", 100 * shift_cold / sigma0, "%", 3)
show("sheet resistance change at 1 K", sheet_change, "ohm/sq")
show("tau_phi at 4 K", tau_phi_warm * 1e12, "ps")
show("correction at 4 K", shift_warm * 1e6, "uS")
show("conductivity gain 1 K to 4 K, interference part only", (shift_warm - shift_cold) * 1e6, "uS")
print("EXAMPLE: NEGLECTED EFFECTS")
show("interaction scale at 1 K, without screening and spin factor", interaction * 1e6, "uS", 3)
show("spin relaxation time, in-plane spin (half this if normal)", spin_time * 1e12, "ps", 2)
show("field scale hbar/(4 e D tau_phi)", field * 1e3, "mT", 3)
show("k_B T / E_F at 1 K", sc.k * temp_cold / e_fermi, "", 2)
show("second subband above first", subband / sc.e * 1e3, "meV", 3)
show("ln 2 in conductivity", unit * np.log(2) * 1e6, "uS", 3)
show("ln(tau_phi/tau) where correction = Drude", sigma0 / unit, "", 3)
show("formal T for tau_phi = tau, 1/T law carried past its valid range", temp_cold * tau_phi / tau, "K", 3)
print("checks complete")
```

Output:

```
TESTS
population ratio at -k, time reversal kept: 2.08
population ratio at -k, time reversal broken: 0.973
k_F l in Green-function tests: 100
largest relative error of pair step: 0.0069
log slope / (e^2/2pi^2hbar), plain term: -0.9977
log slope / (e^2/2pi^2hbar), dressed term: 0.001
dressed term, ql<3, numeric: 0.4182
dressed term, ql<3, formula: 0.4184
dressed term, all q: 0.6931
return density x 4piDt, t=2 tau, all: 0.991
same, two or more collisions: 0.857
formula 1-exp(-2): 0.865
return density x 4piDt, t=20 tau, all: 0.982
EXAMPLE: INPUTS
density: 5e+12 cm^-2
mobility: 1000 cm2/Vs
effective mass: 0.3 m_e
channel thickness: 5 nm
tau_phi at 1 K: 30 ps
Rashba coefficient (rough): 0.1 meV nm
EXAMPLE: RESULTS
elastic time tau: 0.1706 ps
Fermi wave number: 0.5605 nm^-1
Fermi velocity: 2.163e+05 m/s
Fermi energy: 39.9 meV
mean free path: 36.89 nm
k_F l: 20.68
diffusion constant: 39.9 cm2/s
coherence length: 346 nm
Drude sheet conductivity: 801.1 uS
Drude sheet resistance: 1248 ohm/sq
e^2/(2 pi^2 hbar): 12.33 uS
tau_phi/tau at 1 K: 175.9
ln(tau_phi/tau) at 1 K: 5.17
ln(1+tau_phi/tau) at 1 K: 5.175
E1(tau/tau_phi) at 1 K: 4.598
correction at 1 K: -63.75 uS
correction / Drude at 1 K: -7.96 %
sheet resistance change at 1 K: 107.9 ohm/sq
tau_phi at 4 K: 7.5 ps
correction at 4 K: -46.66 uS
conductivity gain 1 K to 4 K, interference part only: 17.1 uS
EXAMPLE: NEGLECTED EFFECTS
interaction scale at 1 K, without screening and spin factor: 46.9 uS
spin relaxation time, in-plane spin (half this if normal): 4e+02 ps
field scale hbar/(4 e D tau_phi): 1.37 mT
k_B T / E_F at 1 K: 0.0022
second subband above first: 150 meV
ln 2 in conductivity: 8.55 uS
ln(tau_phi/tau) where correction = Drude: 65
formal T for tau_phi = tau, 1/T law carried past its valid range: 176 K
checks complete
```
